# Image-force barrier lowering at a gate on SiO2 at 10 MV/cm

## Question

During plasma etching, a gate can collect negative charge until the thin SiO2 beneath it carries a field of 10 MV/cm. An electron leaving the gate is pushed into the oxide by this field and pulled back by its own image charge. By how much do the two together lower the barrier at the oxide, how does the lowering scale, and should the static permittivity 3.9 or the optical permittivity 2.15 be used?

## Answer

**The image energy.** Take the gate as a flat perfect conductor filling $x<0$ and the oxide as a uniform dielectric of permittivity $\epsilon$ in $x>0$. Gaussian units are used in the algebra, and $e>0$, so the electron has charge $-e$. Let it stand at distance $x$ from the gate.

The potential must be constant on the gate surface. A fictitious charge $+e$ at $-x$ achieves this: every point of the surface is equally far from the two charges, so their potentials cancel there. The fictitious charge lies outside the oxide and leaves Poisson's equation in the oxide unchanged. The pair therefore gives the correct field in the oxide. The separation is $2x$, so the force on the electron is

$$
f(x)=-\frac{e^2}{\epsilon(2x)^2}=-\frac{e^2}{4\epsilon x^2},
$$

where the minus sign means attraction to the gate. With zero energy far away,

$$
U(x)=-\int_\infty^x f(x')\,dx'
=\frac{e^2}{4\epsilon}\int_\infty^x\frac{dx'}{x'^2}
=-\frac{e^2}{4\epsilon x}.
$$

Two real charges at separation $2x$ would have energy $-e^2/(2\epsilon x)$. The result here is half of that because the image moves as the electron moves.

**The barrier top.** Let $\Phi$ be the height of the oxide conduction band edge at the interface above the gate's Fermi level, before the image force is included. Let $F>0$ be the magnitude of the field inside the oxide. Since the field pushes the electron towards larger $x$, its energy contribution is $-eFx$. Measured from the Fermi level,

$$
V(x)=\Phi-eFx-\frac{e^2}{4\epsilon x}.
$$

Setting the slope to zero gives

$$
V'(x)=-eF+\frac{e^2}{4\epsilon x^2}=0
\quad\Longrightarrow\quad
x_m=\frac12\sqrt{\frac{e}{\epsilon F}}.
$$

The second derivative, $V''=-e^2/(2\epsilon x^3)$, is negative, so this point is a maximum. The two terms subtracted from $\Phi$ there are

$$
eFx_m=\frac e2\sqrt{\frac{eF}{\epsilon}},
\qquad
\frac{e^2}{4\epsilon x_m}
=\frac{e^2}{4\epsilon}\,2\sqrt{\frac{\epsilon F}{e}}
=\frac e2\sqrt{\frac{eF}{\epsilon}}.
$$

They are equal, and their sum is the lowering:

$$
\Delta=\Phi-V(x_m)=e\sqrt{\frac{eF}{\epsilon}},
\qquad x_m=\frac{\Delta}{2eF}.
$$

**The size.** In practical units $e^2=1.440$ eV nm, and 10 MV/cm is 1 V/nm, so $eF=1$ eV/nm. Writing $\Delta=\sqrt{e^2(eF)/\epsilon}$,

$$
\Delta_{3.9}=\sqrt{\frac{1.440}{3.9}}\ \text{eV}=0.61\ \text{eV},
\qquad
\Delta_{2.15}=\sqrt{\frac{1.440}{2.15}}\ \text{eV}=0.82\ \text{eV}.
$$

The tops lie at 0.30 nm and 0.41 nm from the gate. A direct numerical search for the maximum of $V$, with the same field and permittivities, agrees with the formula for $\Delta$ to within one part in a million. That confirms the algebra, not the physical accuracy of the model. Further figures are in the numerical output below.

**The scaling.** At fixed permittivity $\Delta\propto\sqrt F$, while $x_m\propto1/\sqrt F$. A quarter of the field gives half the lowering, 0.30 or 0.41 eV, at twice the distance. At fixed field $\Delta\propto1/\sqrt\epsilon$, so the optical choice exceeds the static one by the factor $\sqrt{3.9/2.15}=1.35$. The barrier height $\Phi$ does not enter $\Delta$.

### Which permittivity belongs in the image term?

The static permittivity includes the displacement of the ions; the optical one contains the electronic response alone. The choice depends on whether the ions have time to move while the electron crosses the region near the gate.

A model with one undamped polar lattice mode gives an estimate. Let $\epsilon_s=3.9$, $\epsilon_\infty=2.15$, and let $q$ be $4\pi$ times the lattice polarization. Then

$$
D=\epsilon_\infty E+q,
\qquad
\ddot q=\omega_T^2\left[(\epsilon_s-\epsilon_\infty)E-q\right].
$$

In equilibrium $q=(\epsilon_s-\epsilon_\infty)E$, which gives $D=\epsilon_sE$, as it should. Now let a displacement $D$ be switched on suddenly and held, with the lattice initially at rest and $q=0$. Substituting $E=(D-q)/\epsilon_\infty$ and collecting the terms in $q$,

$$
\ddot q=\omega_T^2\left[\frac{\epsilon_s-\epsilon_\infty}{\epsilon_\infty}D-\frac{\epsilon_s}{\epsilon_\infty}q\right]
=\omega_L^2\left[\frac{\epsilon_s-\epsilon_\infty}{\epsilon_s}D-q\right],
\qquad
\omega_L^2=\frac{\epsilon_s}{\epsilon_\infty}\omega_T^2 .
$$

This is an oscillator about a displaced equilibrium. Its solution from rest is $q=(1-\epsilon_\infty/\epsilon_s)D(1-\cos\omega_Lt)$, and hence

$$
\frac ED=\frac1{\epsilon_\infty}-\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)(1-\cos\omega_Lt).
$$

At $t=0$ the response is optical. The factor $1-\cos\omega_Lt$ measures how much of the static lattice response has developed.

The time available follows from the electron's motion. Let its total energy be $W$ above the barrier top. Since $e^2/(4\epsilon)=eFx_m^2$, its kinetic energy is

$$
W+V(x_m)-V(x)
=W+eF\left(x+\frac{x_m^2}{x}-2x_m\right)
=W+eF\frac{(x-x_m)^2}{x}.
$$

With effective mass $m^*$ in the oxide, the time from the gate to the top is therefore

$$
t=\int_0^{x_m}\sqrt{\frac{m^*}{2\left[W+eF(x-x_m)^2/x\right]}}\;dx .
$$

Take $m^*=0.5\,m$, a temperature of 350 K, $W=kT=0.030$ eV and the optical value in the trajectory. The integral is 1.2 fs. A longitudinal phonon energy of roughly 0.15 eV corresponds to a period of 28 fs. The lattice response on arrival is then about 4 percent of its static value. Using the corresponding $D/E=2.19$ as an effective permittivity gives a lowering of 0.81 eV, close to the purely optical result.

The optical value is thus the better choice for this electron, within this estimate. The estimate replaces the changing field of a moving charge by a sudden step, and it represents the lattice by one mode. It also treats the electron as a classical particle. At the top the curvature of the barrier is $|V''(x_m)|=2eF/x_m$, and the corresponding quantum energy $\hbar\sqrt{|V''(x_m)|/m^*}$ is about 0.9 eV, far above $W$. The transit time is therefore only an order of magnitude.

In the classical model, slower electrons spend longer near the top. There the integrand is approximately $\sqrt{m^*/\{2[W+eF(x-x_m)^2/x_m]\}}$, whose integral grows logarithmically as $W\to0$. For $W=0.01\,kT$ the time is 2.8 fs and the lattice response is 20 percent.

The choice also depends on the field. Put $x=x_ms$ and use $eFx_m=\Delta/2$:

$$
t=\frac{x_m\sqrt{m^*}}{\sqrt\Delta}
\int_0^1\frac{ds}{\sqrt{2W/\Delta+(s-1)^2/s}} .
$$

At fixed $W/\Delta$ the integral is a constant, so $t\propto x_m/\sqrt\Delta\propto F^{-3/4}$. Consider 0.1 MV/cm, a hundredth of the field, in an oxide tens of nanometres thick. The lowering is ten times smaller, the top lies 4.1 nm from the gate, and the time is $100^{3/4}\approx32$ times longer. An electron with $W=0.003$ eV that crosses this distance without scattering then needs about 39 fs, more than a phonon period. The optical value is then no longer justified by this argument. These scaled values do not apply to a 5 nm oxide, where at so low a field the far electrode would shift the top strongly.

### The field itself is set by the static permittivity

Changing $\epsilon$ in the image term from 3.9 to 2.15 does not change $F$, which is held at 10 MV/cm in the comparison. Wafer charging is slow compared with lattice motion, so Gauss's law for the gate charge uses the static value. The magnitude of the charge per area is

$$
\sigma=\frac{\epsilon_sF}{4\pi},
$$

or 3.5 µC/cm² here. Across a 5 nm oxide the voltage is $1\ \text{V/nm}\times5\ \text{nm}=5$ V. Thus one problem can contain two permittivities: the static one relates slow charge to field, and the optical one describes the image of a fast electron.

### How much do the other idealizations matter?

**A silicon emitter.** If the electron comes from silicon, treated as a dielectric with $\epsilon_{\rm Si}=11.7$, the image is weaker. For a charge $Q$ in the oxide, let $r_1$ be the distance to the charge and $r_2$ the distance to its mirror point. Try

$$
\phi_{\rm ox}=\frac Q\epsilon\left(\frac1{r_1}-\frac g{r_2}\right),
\qquad
\phi_{\rm Si}=\frac{QB}{r_1}.
$$

At the interface $r_1=r_2$, so continuity of potential gives $B=(1-g)/\epsilon$. The normal derivatives of $1/r_1$ and $1/r_2$ are equal and opposite there, so continuity of normal displacement gives $1+g=\epsilon_{\rm Si}B$. Eliminating $B$,

$$
\epsilon(1+g)=\epsilon_{\rm Si}(1-g)
\quad\Longrightarrow\quad
g=\frac{\epsilon_{\rm Si}-\epsilon}{\epsilon_{\rm Si}+\epsilon}.
$$

The image energy is multiplied by $g$. Replacing $e^2/(4\epsilon)$ by $ge^2/(4\epsilon)$ in the search for the maximum multiplies $\Delta$ by $\sqrt g$. For $\epsilon=3.9$, $g=0.50$ and the lowering falls to 0.43 eV; for 2.15, $g=0.69$ and it falls to 0.68 eV. Free carriers in the silicon are left out, which is a serious limitation here: by Gauss's law, a field of 10 MV/cm requires $\sigma/e\approx2.2\times10^{13}$ electrons per cm² near the silicon surface. If they screened as a perfect conductor does, $g$ would return to 1. The values 0.43 and 0.68 eV therefore describe silicon without carrier screening, not a real silicon surface at this field.

**The position of the image plane.** A real metal surface has no mathematically sharp edge. Suppose the image plane lies a distance $d$ inside the gate, while the field energy is still counted from $x=0$. With $y=x+d$,

$$
V=\Phi+eFd-eFy-\frac{e^2}{4\epsilon y}.
$$

The maximum over $y$ is as before, so the lowering becomes $\Delta-eFd$, provided $d<x_m$ so that the top remains in the oxide. A trial shift of 0.05 nm changes it by 0.05 eV. A shift towards the oxide makes $d$ negative and increases the lowering.

This change comes from treating the two planes as independent. In a metal, the same surface screening affects both the image and the applied field. If the field energy is also counted from the image plane, then $V=\Phi-eFy-e^2/(4\epsilon y)$ and the lowering remains $\Delta$, as long as the top lies in the oxide. The 0.05 eV therefore measures the effect of a mismatch between the planes, not of a shift common to both. Such a mismatch is expected when the field uses the static permittivity and the image the optical one. In a Thomas–Fermi metal with screening length $\lambda$, continuity of $D$ gives an energy drop $\epsilon_s eF\lambda$ inside the metal, while the image plane lies at about $\epsilon_\infty\lambda$. The lowering then becomes roughly $\Delta+eF(\epsilon_s-\epsilon_\infty)\lambda$, about 0.09 eV larger for $\lambda\approx0.05$ nm. This local estimate is crude, but it shows the size of the uncertainty.

**The far electrode.** With a second conductor at $x=t_{\rm ox}$, repeated reflection produces charges $+e$ at $2nt_{\rm ox}-x$ for every integer $n$, and $-e$ at $2nt_{\rm ox}+x$ for $n\ne0$. The energy is half the electron's charge times the potential of these images. Grouping the terms $n$ and $-n$,

$$
U=-\frac{e^2}{2\epsilon}\left[\frac1{2x}
+\sum_{n=1}^{\infty}\left(\frac{nt_{\rm ox}}{n^2t_{\rm ox}^2-x^2}-\frac1{nt_{\rm ox}}\right)\right].
$$

Each term in the sum equals $x^2/[nt_{\rm ox}(n^2t_{\rm ox}^2-x^2)]$, which is small when $x\ll t_{\rm ox}$. At the optical barrier top in a 5 nm oxide, the sum changes the energy by only $-0.0005$ eV.

**The continuum itself.** The two tops lie just 1.9 and 2.6 times a rough Si–O bond length of 0.16 nm from the gate. A uniform permittivity has doubtful meaning at such distances. This is a more basic limitation than the far electrode, and the present model cannot supply its error. It is a reason to quote the answer as about 0.6 or 0.8 eV, without a second decimal.

### What the lowering does to the current

For electrons that climb over the top, the Boltzmann factor contains $(\Phi-\Delta)/kT$. At 350 K, changing from the static to the optical lowering multiplies this factor by $\exp(0.21/0.030)$, about a thousand. The choice of permittivity would then matter greatly.

At 10 MV/cm, however, tunnelling must be compared with climbing. In the WKB approximation the leading factor at the Fermi level is $e^{-G}$, with

$$
G=\frac2\hbar\int_{x_1}^{x_2}\sqrt{2m^*V(x)}\,dx,
$$

where $x_1$ and $x_2$ are the points at which $V=0$. Without the image, $V=\Phi-eFx$, and the barrier starts at $x=0$. Put $w=\Phi-eFx$, so $dx=-dw/(eF)$:

$$
G_0=\frac{2\sqrt{2m^*}}{\hbar eF}\int_0^\Phi\sqrt w\,dw
=\frac{4\sqrt{2m^*}\,\Phi^{3/2}}{3\hbar eF}.
$$

For a rough barrier of 3.2 eV, $G_0=27.6$. The electron emerges at $\Phi/(eF)=3.2$ nm, inside the 5 nm oxide. Including the image numerically gives $G=26.1$ for the static permittivity and 25.0 for the optical one. The corresponding exponential factors $e^{-G}$ are about 5 and 15 times that of the triangle. The prefactor also depends on the shape of the barrier and can change these ratios appreciably. In addition, nearly half of the reduction of $G$ comes from within one bond length of the gate, where the continuum image is least reliable. Holding the image term constant inside 0.16 nm reduces the factors to about 3 and 7. The ratios therefore indicate only the size of the effect.

Replacing $\Phi$ by $\Phi-\Delta$ in the triangular formula would give 17.8 for the optical case. The resulting tunnelling factor is about 1400 times that from the integral with the actual image potential. The replacement lowers the whole barrier by 0.82 eV, whereas the image term falls as $1/x$. Its strength is $e^2/(4\epsilon)=\Delta^2/(4eF)=0.17$ eV nm, so at 1.6 nm, halfway through the original triangle, it is only about 0.1 eV.

The thermal exponent over the optically lowered top is

$$
\frac{\Phi-\Delta}{kT}=\frac{3.20-0.82}{0.0302}\approx79,
$$

against 25 for tunnelling. Prefactors are not calculated here, but they would have to favour climbing by about $e^{54}$ to reverse the comparison. In this example electrons pass through the barrier. The classical transit time does not apply to them, so using the optical value under the barrier is an assumption here, and the two tunnelling results show its effect.

### Comparison with a real gate oxide

The example represents an aluminium gate on thermal SiO2, with rough typical values for the barrier, mass and phonon energy. Its field is 0.83 of a rough breakdown field of 12 MV/cm, so it describes a severe stress, close to breakdown. Actual breakdown depends on thickness, stress time and defects. Trapped charge also breaks the assumption of a uniform field: if it reduced the field near the gate by 10 percent, the square-root law would reduce $\Delta$ by about 5 percent, or 0.04 eV in the optical case. Replacing the metal by silicon without carrier screening makes a larger change, from 0.82 to 0.68 eV, but static screening by the electrons at a real silicon surface would reduce this difference. It does so only in part, because the electron layer lies of order a nanometre inside the silicon, deeper than the distance of the barrier top from the interface.

## Numbers as computed

```
oxide field: 10.0 MV/cm
field in cgs: 33356.4 statvolt/cm
elementary charge: 4.8032e-10 esu
e^2: 1.4400 eV nm; e*F: 1.000 eV/nm
static permittivity: 3.90
  lowering: 0.6076 eV
  lowering in cgs: 9.7354e-13 erg
  top position: 0.3038 nm
  top position / Si-O bond: 1.90
  silicon image factor: 0.5000
  lowering, silicon emitter: 0.4297 eV
  tunnel exponent with image: 26.061
  tunnelling gain from image: 4.90 times
optical permittivity: 2.15
  lowering: 0.8184 eV
  lowering in cgs: 1.3112e-12 erg
  top position: 0.4092 nm
  top position / Si-O bond: 2.56
  silicon image factor: 0.6895
  lowering, silicon emitter: 0.6796 eV
  tunnel exponent with image: 24.967
  tunnelling gain from image: 14.62 times
ratio optical/static lowering: 1.3468
oxide thickness: 5.0 nm
oxide voltage: 5.00 V
gate charge: 3.453 uC/cm2
rough barrier: 3.20 eV; mass ratio: 0.50
temperature: 350 K; kT: 0.03016 eV
rough phonon energy: 0.150 eV
rough Si-O bond: 0.16 nm
transit time at kT above top: 1.230 fs
phonon period: 27.57 fs
lattice response at kT: 3.90 percent
transit time at 0.01 kT above top: 2.831 fs
lattice response at 0.01 kT: 20.10 percent
effective permittivity on arrival at kT: 2.188
lowering with that permittivity: 0.8112 eV
image-plane trial shift: 0.050 nm
change of lowering by shift: 0.050 eV
far-electrode energy change at top: -5.42e-04 eV
tunnel exponent, triangle: 27.649
tunnel exponent, wrongly lowered triangle: 17.753
overstatement of tunnelling by that error: 1.36e+03 times
thermal exponent over lowered top: 78.96
rough breakdown field: 12.0 MV/cm
field / breakdown field: 0.83
```
